# Rotatory strengths in Condon's model when two oscillator frequencies coincide

**Question**

I am working on Condon's one-electron model of optical activity: an electron in an anisotropic harmonic well with frequencies $\omega_1,\omega_2,\omega_3$ along $x,y,z$, perturbed by $A\,xyz$. The exercise asks for the rotatory strengths to first order in $A$, and then for a proof that they vanish when any two of the frequencies coincide.

Without the perturbation I get zero for every transition. With it, I corrected the ground state, which picks up some $|111\rangle$, and for the transition $|000\rangle\to|100\rangle$ I found

$$R_{100}\overset{?}{=}\frac{e^2A\,a_1^2a_2^2a_3^2\,(\omega_3-\omega_2)}{2\hbar(\omega_1+\omega_2+\omega_3)},\qquad a_i^2=\frac{\hbar}{2m\omega_i}.$$

This vanishes for $\omega_2=\omega_3$, but not for $\omega_1=\omega_2$. Have I lost a term, or is the claim wrong? And if $\omega_1=\omega_2$, should I not be using degenerate perturbation theory anyway?

**Answer**

You have lost a term, but restoring it does not make $R_{100}$ vanish at $\omega_1=\omega_2$. The claim is true of spectral lines, not of each transition taken separately. To see this we need all the strengths, including those of some double excitations.

**Conventions**

The Hamiltonian of the electron, with charge $-e$, mass $m$ and spin ignored, is

$$H=\frac{p^2}{2m}+\frac m2\left(\omega_1^2x^2+\omega_2^2y^2+\omega_3^2z^2\right)+A\,xyz .$$

The electric and magnetic moments are $\boldsymbol\mu=-e\mathbf r$ and $\mathbf M=-(e/2m)\mathbf L$, with $\mathbf L=\mathbf r\times\mathbf p$ taken about the minimum of the well. For randomly oriented molecules the rotatory strength of $0\to n$ is

$$R_n=\mathrm{Im}\,\langle0|\boldsymbol\mu|n\rangle\cdot\langle n|\mathbf M|0\rangle=\frac{e^2}{2m}\,\mathrm{Im}\,\langle0|\mathbf r|n\rangle\cdot\langle n|\mathbf L|0\rangle .$$

The two minus signs have cancelled.

The cubic term makes the potential unbounded below, so the states in the well are metastable and the expansion in $A$ is formal. It is sensible if the barrier is high. At a stationary point away from the origin, $m\omega_1^2x=-Ayz$ and cyclically, so the three quantities $m\omega_1^2x^2$, $m\omega_2^2y^2$, $m\omega_3^2z^2$ all equal $T=-Axyz$. Multiplying them gives $T^3=m^3\omega_1^2\omega_2^2\omega_3^2\,T^2/A^2$, which fixes $T$. The energy there is $\tfrac32T-T$, so the barrier is

$$\frac T2=\frac{m^3\omega_1^2\omega_2^2\omega_3^2}{2A^2}.$$

**Why equal frequencies do no harm**

A half-turn about $x$ sends $(y,z)$ to $(-y,-z)$. It leaves $H$ unchanged, and so do the half-turns about $y$ and $z$. Under the three half-turns an oscillator state $|n_1n_2n_3\rangle$ acquires the signs $(-1)^{n_2+n_3}$, $(-1)^{n_1+n_3}$, $(-1)^{n_1+n_2}$. Hence

- $|000\rangle$ and $|111\rangle$ have signs $(+,+,+)$;
- $|100\rangle$ and $|011\rangle$ have $(+,-,-)$, as do the operators $x$ and $L_x$;
- the $y$ and $z$ classes follow by cyclic relabelling.

The perturbation does not connect different classes. Even when $\omega_1=\omega_2$, therefore, $|100\rangle$ and $|010\rangle$ do not mix, and ordinary perturbation theory may be used within each class. I assume that the state considered is not degenerate with another state of its own class. In the denominators below this requires that no frequency equals the sum of the other two.

The signs also show that a state of the $x$ class is reached from the ground state by $x$ and $L_x$ alone. The scalar product in $R_n$ then has one term.

**Zeroth order**

With ladder operators $b_i$,

$$x=a_1(b_1+b_1^\dagger),\qquad p_x=im\omega_1a_1(b_1^\dagger-b_1),$$

and similarly for $y$ and $z$. Acting on the ground state, only the creation operators survive:

$$yp_z|000\rangle=im\omega_3a_2a_3|011\rangle,\qquad zp_y|000\rangle=im\omega_2a_2a_3|011\rangle .$$

Their difference is

$$L_x|000\rangle=i\Lambda|011\rangle,\qquad \Lambda=m\,a_2a_3(\omega_3-\omega_2).$$

If $\omega_2=\omega_3$, the unperturbed ground state is round about the $x$ axis and $L_x$ annihilates it. This is the origin of the frequency difference in your formula.

The same calculation with one quantum in $x$ gives $L_x|100\rangle=i\Lambda|111\rangle$. Since $L_x$ is Hermitian,

$$\langle100|L_x|111\rangle=\langle111|L_x|100\rangle^*=-i\Lambda .$$

So $|100\rangle$ has an electric moment, $\langle000|x|100\rangle=a_1$, but no magnetic one, while $|011\rangle$ has a magnetic moment but no electric one. Every $R_n$ is zero at this order. The perturbation lets each of these states borrow the moment it lacks.

**First-order states**

Let $g=A\,a_1a_2a_3$ and $\Sigma=\omega_1+\omega_2+\omega_3$. The correction to a state $|n\rangle$ is $-\sum_k|k\rangle V_{kn}/(E_k-E_n)$ with $V=Axyz$. For the ground state, $V|000\rangle=g|111\rangle$, so

$$|000\rangle^{(1)}=-\frac{g}{\hbar\Sigma}|111\rangle .$$

For the single excitation, $V|100\rangle=g\left(|011\rangle+\sqrt2\,|211\rangle\right)$, so

$$|100\rangle^{(1)}=-\frac{g}{\hbar(\omega_2+\omega_3-\omega_1)}|011\rangle-\frac{\sqrt2\,g}{\hbar\Sigma}|211\rangle .$$

This correction to the excited state is what your calculation left out.

**The single excitation**

The magnetic matrix element has one contribution from each corrected state:

$$\langle100|L_x|000\rangle=\underbrace{-\frac{g}{\hbar(\omega_2+\omega_3-\omega_1)}\,i\Lambda}_{\text{excited state corrected}}+\underbrace{\left(-\frac{g}{\hbar\Sigma}\right)(-i\Lambda)}_{\text{ground state corrected}} .$$

The $|211\rangle$ part drops out because $L_x|000\rangle$ contains only $|011\rangle$. The second term is yours. The first is larger in magnitude, since $|\omega_2+\omega_3-\omega_1|<\Sigma$, and for $\omega_1<\omega_2+\omega_3$ it has the opposite sign. In that regime your result has the wrong sign as well as the wrong size.

To combine the terms, use

$$\frac1{\omega_2+\omega_3-\omega_1}-\frac1\Sigma=\frac{2\omega_1}{D_1},\qquad D_1=(\omega_2+\omega_3)^2-\omega_1^2 .$$

This gives

$$\langle100|L_x|000\rangle=-\frac{2ig\Lambda\omega_1}{\hbar D_1}=\frac{2imA\,a_1a_2^2a_3^2\,\omega_1(\omega_2-\omega_3)}{\hbar D_1}.$$

This element is already of first order in $A$, so it is multiplied by the zeroth-order electric element $a_1$:

$$R_{100}=\frac{e^2}{2m}\,a_1\,\frac{2mA\,a_1a_2^2a_3^2\,\omega_1(\omega_2-\omega_3)}{\hbar D_1}=\frac{e^2A\,a_1^2a_2^2a_3^2\,\omega_1(\omega_2-\omega_3)}{\hbar D_1}.$$

Insert $a_1^2a_2^2a_3^2=\hbar^3/(8m^3\omega_1\omega_2\omega_3)$ and define $K=e^2\hbar^2A/(8m^3)$. Then

$$\boxed{R_{100}=K\,\frac{\omega_2-\omega_3}{\omega_2\omega_3\left[(\omega_2+\omega_3)^2-\omega_1^2\right]}}$$

A cyclic relabelling of the axes is a rotation and changes neither $xyz$ nor the form of $\mathbf r\times\mathbf p$. The other two strengths are therefore

$$R_{010}=K\frac{\omega_3-\omega_1}{\omega_3\omega_1[(\omega_3+\omega_1)^2-\omega_2^2]},\qquad R_{001}=K\frac{\omega_1-\omega_2}{\omega_1\omega_2[(\omega_1+\omega_2)^2-\omega_3^2]} .$$

Reversing the sign of $A$ gives the mirror-image potential and reverses all three.

**The double excitations**

The state $|011\rangle$ already has a magnetic moment and needs an electric one. Its admixture of $|100\rangle$ has the amplitude

$$-\frac{g}{\hbar(\omega_1-\omega_2-\omega_3)}=+\frac{g}{\hbar(\omega_2+\omega_3-\omega_1)} .$$

Its other admixtures, $|120\rangle$, $|102\rangle$ and $|122\rangle$, do not matter here, because $x$ does not connect them with $|000\rangle$. The corrected ground state contributes through $\langle111|x|011\rangle=a_1$. Together,

$$\langle000|x|011\rangle=\frac{g\,a_1}{\hbar}\left(\frac1{\omega_2+\omega_3-\omega_1}-\frac1\Sigma\right)=\frac{2g\,a_1\omega_1}{\hbar D_1}.$$

Multiplying by $\langle011|L_x|000\rangle=i\Lambda$ gives

$$R_{011}=\frac{e^2}{2m}\,\frac{2g\,a_1\omega_1\Lambda}{\hbar D_1}=-R_{100},$$

and likewise $R_{101}=-R_{010}$ and $R_{110}=-R_{001}$.

No other transition contributes at first order. A first-order strength needs one of its two moments at zeroth order, and those exist only for the three single excitations (electric) and the three double excitations (magnetic). The six strengths add up to zero, as they must: summing over all states gives $\langle0|\mathbf r\cdot\mathbf L|0\rangle$, and $\mathbf r\cdot(\mathbf r\times\mathbf p)=0$.

**Two equal frequencies**

Set $\omega_1=\omega_2=\omega_0$. Then $R_{001}=0$, but

$$R_{100}=K\frac{\omega_0-\omega_3}{\omega_0\,\omega_3^2\,(2\omega_0+\omega_3)}=-R_{010}.$$

These two strengths are non-zero unless $\omega_3$ equals $\omega_0$ too. However, both transitions now lie at $\omega_0$, and the strength of that line is their sum, which is zero. In the same way $R_{011}$ and $R_{101}$ cancel at $\omega_0+\omega_3$, while $R_{110}=0$ by itself. The other two coincidences follow by cyclic relabelling. If all three frequencies are equal, each of the six strengths is zero.

The reason is a mirror plane. Let $P$ exchange $x$ and $y$. For $\omega_1=\omega_2$ it leaves $H$ unchanged, so the potential is its own mirror image and the model is achiral. Under $P$, $x$ becomes $y$, whereas $L_x=yp_z-zp_y$ becomes $xp_z-zp_x=-L_y$. Take a state $|X\rangle$ of the $x$ class and its partner $|Y\rangle=P|X\rangle$, which has the same energy. The ground state can change only by a sign under $P$; that sign enters twice and drops out. Hence

$$\langle0|y|Y\rangle\langle Y|L_y|0\rangle=-\langle0|x|X\rangle\langle X|L_x|0\rangle ,$$

which means $R_Y=-R_X$. A non-degenerate state of the $z$ class is its own partner, and since $L_z$ becomes $-L_z$, its strength equals minus itself and is zero. The argument does not use the size of $A$, so the cancellation is not limited to first order.

The strength of one member of a degenerate pair also depends on which states one chooses. Write $\langle0|x|X\rangle=d$ and $\langle X|L_x|0\rangle=i\ell$, so that $\langle0|y|Y\rangle=d$ and $\langle Y|L_y|0\rangle=-i\ell$, and form $|\pm\rangle=(|X\rangle\pm|Y\rangle)/\sqrt2$. Then

$$\langle0|\mathbf r|\pm\rangle\cdot\langle\pm|\mathbf L|0\rangle=\tfrac12\,(d,\pm d,0)\cdot(i\ell,\mp i\ell,0)=0 .$$

In this basis each strength does vanish. But if you let $\omega_1$ approach $\omega_2$, the transitions you follow are those to $|X\rangle$ and $|Y\rangle$, whose strengths stay finite. The sum over the pair is the same in both bases, and this sum is what the exercise should refer to.

**Rotation away from the lines**

For an isotropic sample and light of frequency $\Omega$ away from resonance, the strengths enter the optical rotation through

$$S(\Omega)=\sum_n\frac{R_n}{\omega_n^2-\Omega^2}.$$

At first order the unperturbed $\omega_n$ may be used, because $xyz$ has no diagonal elements and $R_n$ is already proportional to $A$. The lines at $\omega_1$ and $\omega_2+\omega_3$ combine to

$$R_{100}\left[\frac1{\omega_1^2-\Omega^2}-\frac1{(\omega_2+\omega_3)^2-\Omega^2}\right]=\frac{K(\omega_2-\omega_3)}{\omega_2\omega_3(\omega_1^2-\Omega^2)[(\omega_2+\omega_3)^2-\Omega^2]} ,$$

since the difference in brackets has the numerator $D_1$, which cancels the one in $R_{100}$. The first-order expressions for $R_{100}$ and $R_{011}$ diverge as $\omega_1\to\omega_2+\omega_3$, where $|100\rangle$ and $|011\rangle$ mix strongly and their first-order formulas fail. The combined expression stays finite.

For $\omega_1=\omega_2$ the three such terms add up to zero at any $\Omega$ off the lines: the third is zero and the first two are opposite. Is the converse true? In the static limit it is. Write $u,v,w$ for the three frequencies, and let $s=u+v+w$, $q=uv+vw+wu$, $p=uvw$. Because $1/(vw\,u^2)=vw/p^2$,

$$S(0)=\frac K{p^2}\sum_{\rm cyc}\frac{vw(v-w)}{(v+w)^2}=\frac{K\,N}{p^2[(u+v)(v+w)(w+u)]^2},$$

$$N=\sum_{\rm cyc}vw(v-w)\,[(u+v)(u+w)]^2 .$$

Now $(u+v)(u+w)=u^2+q$. Expanding the square gives

$$N=p\sum_{\rm cyc}u^3(v-w)+2pq\sum_{\rm cyc}u(v-w)+q^2\sum_{\rm cyc}vw(v-w).$$

With $\Delta=(u-v)(v-w)(w-u)$, multiplying out shows that the three sums are $-s\Delta$, $0$ and $-\Delta$. Therefore

$$S(0)=-\frac{K\,(u-v)(v-w)(w-u)\,(q^2+ps)}{p^2\,[(u+v)(v+w)(w+u)]^2}.$$

Since $q^2+ps>0$, the first-order static sum vanishes if and only if two frequencies coincide.

**A numerical example**

Take the round model parameters $\hbar\omega_i=6,\,7,\,9$ eV and $A=0.2$ eV/Å³. The lengths are $a_1=0.7969$ Å, $a_2=0.7378$ Å and $a_3=0.6506$ Å, so

$$g=0.2\times0.7969\times0.7378\times0.6506\ \text{eV}=0.0765\ \text{eV}.$$

This is small compared with the energy denominators. The barrier is about 4.0 keV, far above the low-lying levels.

The ground state contains $|111\rangle$ with amplitude $-0.0765/22=-0.00348$, and $|100\rangle$ contains $|011\rangle$ with amplitude $-0.0765/10=-0.00765$. From the definition of the lengths,

$$\frac\Lambda\hbar=\frac{\omega_3-\omega_2}{2\sqrt{\omega_2\omega_3}}=\frac{2}{2\sqrt{63}}=0.12599 .$$

The borrowed magnetic element is then

$$\frac{\langle100|L_x|000\rangle}{i\hbar}=-0.0765\left(\frac1{10}-\frac1{22}\right)\times0.12599=-5.257\times10^{-4}.$$

Multiplying by $a_1e^2\hbar/(2m)$ gives $R_{100}=-0.622\times10^{-55}$ C² m³ s⁻¹. The other two follow from the frequency factors in the formulas, with frequencies in units of 1 eV/$\hbar$:

$$R_{100}:R_{010}:R_{001}=\frac{-2}{63\times220}:\frac{3}{54\times176}:\frac{-1}{42\times88}.$$

Hence $R_{010}=1.36$ and $R_{001}=-1.17$ in units of $10^{-55}$ C² m³ s⁻¹. In debye times Bohr magneton, the three strengths are $-2.01\times10^{-3}$, $4.40\times10^{-3}$ and $-3.77\times10^{-3}$.

The size of the higher-order corrections can be found by diagonalizing $H$ at the full value of $A$ in a basis of products of oscillator functions, eight per axis. The strengths of the single excitations then change by at most 0.04 % of their first-order values. The static sum is $S(0)=-2.71\times10^{-89}$ C² m³ s both from the formula and from the diagonalization.

Now change the energies to 6, 6 and 9 eV. The formulas give

$$R_{100}=-1.27,\qquad R_{010}=+1.27,\qquad R_{001}=0$$

in units of $10^{-55}$ C² m³ s⁻¹. The first two are about as large as the strengths in the chiral case, yet their common line has no net rotatory strength. Diagonalization gives the same values to the digits shown.

So do not try to prove $R_{100}=0$ at $\omega_1=\omega_2$. Prove instead that $R_{100}+R_{010}=0$ and $R_{001}=0$, together with the corresponding relations for the double excitations.
